# How much self-exchange does a short-range hybrid keep for a hole?

A hole bound to an acceptor, such as Mg in GaN, may be modelled as compact or as spread over many cells. A short-range hybrid functional applies its Fock exchange through a screened kernel, so the share of Fock self-exchange that the hole receives depends on its width. For a hole with a Gaussian density of width $\sigma$, mixing fraction $\alpha$ and screening parameter $\omega$, the effective fraction is

$$\alpha_{\rm eff}=\alpha\left[1-\frac{2\omega\sigma}{\sqrt{1+4\omega^2\sigma^2}}\right].$$

Two derivations follow, one in reciprocal space and one in real space. The formula is then applied to model holes.

## Definitions and conventions

The symbol $e^2$ stands for $q^2/(4\pi\varepsilon_0)$, where $q$ is the elementary charge. The hole occupies one spin orbital $\phi$ with density $n=|\phi|^2$, taken as

$$n(\mathbf r)=\frac{1}{(2\pi\sigma^2)^{3/2}}\,e^{-r^2/2\sigma^2},\qquad \int n\,d^3r=1 .$$

Thus $\sigma$ is the standard deviation of the density along each axis, and $\langle r^2\rangle=3\sigma^2$.

The hybrid splits the Coulomb kernel into a short-range and a long-range part:

$$\frac1r=\frac{\operatorname{erfc}(\omega r)}{r}+\frac{\operatorname{erf}(\omega r)}{r}.$$

A fraction $\alpha$ of Fock exchange enters with the short-range part. The remaining short-range exchange and all long-range exchange are semilocal.

Now remove an amount $h$ of an electron from $\phi$, with $0\le h\le1$ and all orbitals frozen. The density changes by $-hn$ and the density matrix by $-h\,\phi(\mathbf r)\phi^*(\mathbf r')$. The Hartree energy then contains the quadratic term $+h^2J/2$, and full Fock exchange contains $-h^2J/2$, where

$$J=e^2\iint\frac{n(\mathbf r)\,n(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d^3r\,d^3r' .$$

The two terms cancel. In the hybrid, the Fock part supplies $-\alpha h^2J_{\rm sr}/2$, where

$$J_{\rm sr}=e^2\iint n(\mathbf r)\,n(\mathbf r')\,\frac{\operatorname{erfc}(\omega|\mathbf r-\mathbf r'|)}{|\mathbf r-\mathbf r'|}\,d^3r\,d^3r' .$$

Define the retained fraction $f=J_{\rm sr}/J$ and the effective mixing $\alpha_{\rm eff}=\alpha f$. A full-range hybrid with mixing $\alpha_{\rm eff}$ would give this hole the same Fock self-exchange energy. The definition counts the Fock part alone and leaves the semilocal terms out.

## Derivation 1: reciprocal space

**Step 1. Transform the density.** With $\tilde n(\mathbf k)=\int n(\mathbf r)e^{-i\mathbf k\cdot\mathbf r}d^3r$, the Gaussian gives

$$\tilde n(k)=e^{-\sigma^2k^2/2}.$$

**Step 2. Transform the kernel.** The angular integration leaves

$$\tilde K(k)=\frac{4\pi}{k}\int_0^\infty\operatorname{erfc}(\omega r)\sin(kr)\,dr .$$

Integrate by parts, using $\frac{d}{dr}\operatorname{erfc}(\omega r)=-\frac{2\omega}{\sqrt\pi}e^{-\omega^2r^2}$:

$$\int_0^\infty\operatorname{erfc}(\omega r)\sin(kr)\,dr=\frac1k-\frac{2\omega}{k\sqrt\pi}\int_0^\infty e^{-\omega^2r^2}\cos(kr)\,dr .$$

The last integral equals $\frac{\sqrt\pi}{2\omega}e^{-k^2/4\omega^2}$. Therefore

$$\tilde K(k)=\frac{4\pi}{k^2}\left(1-e^{-k^2/4\omega^2}\right).$$

**Step 3. Combine them.** The convolution theorem turns the double integral into a single integral over $\mathbf k$:

$$J_{\rm sr}=e^2\int\frac{d^3k}{(2\pi)^3}\,|\tilde n(k)|^2\tilde K(k)
=\frac{2e^2}{\pi}\int_0^\infty e^{-\sigma^2k^2}\left(1-e^{-k^2/4\omega^2}\right)dk .$$

The factor $k^2$ in the volume element has cancelled the $1/k^2$ of the kernel.

**Step 4. Integrate.** Each term is a half-line Gaussian, $\int_0^\infty e^{-bk^2}dk=\frac12\sqrt{\pi/b}$. With $b=\sigma^2$ and $b=\sigma^2+1/4\omega^2$,

$$J_{\rm sr}=\frac{e^2}{\sqrt\pi}\left[\frac1\sigma-\frac{1}{\sqrt{\sigma^2+1/(4\omega^2)}}\right].$$

**Step 5. Divide by the full-range value.** As $\omega\to0$, the short-range kernel rises monotonically to $1/r$, and the second term vanishes. Hence $J=e^2/(\sqrt\pi\,\sigma)$, and

$$f=1-\frac{\sigma}{\sqrt{\sigma^2+1/(4\omega^2)}}=1-\frac{2\omega\sigma}{\sqrt{1+4\omega^2\sigma^2}} .$$

Multiplication by $\alpha$ gives the stated result.

## Derivation 2: distribution of pair distances

This route stays in real space. It treats $J_{\rm sr}$ as the mean of the kernel over two points drawn independently from $n$.

**Step 1. Find the distribution of the separation.** Along one axis, the probability density of a separation $s_x$ is

$$\frac{1}{2\pi\sigma^2}\int_{-\infty}^{\infty}e^{-[x^2+(x+s_x)^2]/2\sigma^2}\,dx .$$

Complete the square with $x^2+(x+s_x)^2=2(x+s_x/2)^2+s_x^2/2$. The integral becomes

$$\frac{1}{\sqrt{4\pi\sigma^2}}\,e^{-s_x^2/4\sigma^2}.$$

The variance has doubled. Multiply the three axes together and collect all directions to obtain the distribution of the distance $s$:

$$P(s)=\frac{4\pi s^2}{(4\pi\sigma^2)^{3/2}}\,e^{-s^2/4\sigma^2}=\frac{s^2}{2\sqrt\pi\,\sigma^3}\,e^{-s^2/4\sigma^2}.$$

**Step 2. Average the kernel.** One power of $s$ cancels:

$$J_{\rm sr}=e^2\int_0^\infty P(s)\frac{\operatorname{erfc}(\omega s)}{s}\,ds
=\frac{e^2}{2\sqrt\pi\,\sigma^3}\int_0^\infty s\,e^{-s^2/4\sigma^2}\operatorname{erfc}(\omega s)\,ds .$$

**Step 3. Integrate by parts.** An antiderivative of $s\,e^{-s^2/4\sigma^2}$ is $-2\sigma^2e^{-s^2/4\sigma^2}$. The boundary term is $2\sigma^2$, because $\operatorname{erfc}(0)=1$. The remaining term is

$$-\frac{4\omega\sigma^2}{\sqrt\pi}\int_0^\infty e^{-(\omega^2+1/4\sigma^2)s^2}ds
=-\frac{2\omega\sigma^2}{\sqrt{\omega^2+1/(4\sigma^2)}}
=-2\sigma^2\,\frac{2\omega\sigma}{\sqrt{1+4\omega^2\sigma^2}} .$$

**Step 4. Collect the factors.** The result is

$$J_{\rm sr}=\frac{e^2}{\sqrt\pi\,\sigma}\left[1-\frac{2\omega\sigma}{\sqrt{1+4\omega^2\sigma^2}}\right].$$

The full Coulomb kernel replaces $\operatorname{erfc}(\omega s)$ by 1. The integral in Step 2 is then $2\sigma^2$, so $J=e^2/(\sqrt\pi\,\sigma)$. The bracket is therefore $f$, in agreement with the first derivation.

## What each route assumes

**Shared premises.** Both routes use one frozen spin orbital, a normalised Gaussian density and an isolated hole in infinite space. Periodic images are absent. Both use the bare Coulomb interaction split by $\omega$, and neither evaluates the semilocal exchange.

**Derivation 1** requires a kernel that depends on the separation vector alone, so that the convolution theorem holds. The Gaussian shape enters through $\tilde n(k)$. Another density can be treated by inserting its own $|\tilde n(\mathbf k)|^2$ in Step 3.

**Derivation 2** requires a density that can be read as a probability, which $|\phi|^2$ satisfies, and a kernel that depends on distance alone. The Gaussian shape enters through $P(s)$. Another such kernel can be treated by inserting it in Step 2, provided the integral converges. No Fourier transform of the kernel is needed.

## Compact and extended limits

For $\omega\sigma\to0$ the fraction $f$ tends to 1, and the hole receives the full $\alpha$. As $\omega\sigma$ grows, $2\omega\sigma/\sqrt{1+4\omega^2\sigma^2}$ rises, so $f$ falls steadily.

For an extended hole, set $y=1/(4\omega^2\sigma^2)$ and expand $f=1-(1+y)^{-1/2}$ for small $y$:

$$f=\frac{1}{8\omega^2\sigma^2}-\frac{3}{128\,\omega^4\sigma^4}+\dots,\qquad
\alpha_{\rm eff}\to\frac{\alpha}{8\omega^2\sigma^2}.$$

The leading term also has a direct meaning. Since $1-e^{-u}\le u$ for $u\ge0$, the kernel obeys $\tilde K(k)\le\pi/\omega^2$. Parseval's theorem then gives, for any square-integrable density,

$$J_{\rm sr}\le\frac{\pi e^2}{\omega^2}\int n^2\,d^3r .$$

The bound is approached when the density varies slowly over the length $1/\omega$. The screened kernel then acts as a contact interaction. For the Gaussian, $\int n^2d^3r=1/(8\pi^{3/2}\sigma^3)$, and division by $J$ returns $1/(8\omega^2\sigma^2)$. This leading term is thus an upper bound on $f$ at every width.

The formula can also be inverted. For a chosen retained fraction $f$ between 0 and 1,

$$\sigma=\frac{1}{2\omega}\,\frac{1-f}{\sqrt{f(2-f)}} .$$

Half of the self-exchange is retained at $\sigma=1/(2\sqrt3\,\omega)$. Because the root-mean-square radius is $\sqrt3\,\sigma$, this corresponds to a radius of $1/(2\omega)$.

## Worked example: model holes at an acceptor in GaN

Take an assumed mixing fraction $\alpha$ = 0.25 and an assumed screening parameter $\omega$ = 0.2 Å⁻¹. Half retention then occurs at $\sigma$ = 1.44 Å, and a retained fraction of 0.1 occurs at $\sigma$ = 5.16 Å.

Consider three model holes:

- **Compact hole:** an assumed width of 1 Å.
- **Effective-mass hole:** a width obtained from a hydrogen-like model.
- **Wide hole:** an assumed width of 20 Å.

For the second hole, use an isotropic medium with relative permittivity 10.4, the compiled static value for GaN along the c axis (300 K, Ioffe Institute). Assume an isotropic hole mass of 1 free-electron mass. Scaling the hydrogen atom gives the radius

$$a=\frac{\varepsilon_r}{m_h/m_e}\,a_0 ,$$

where $a_0$ is the Bohr radius. The hydrogen-like density $e^{-2r/a}/(\pi a^3)$ has $\langle r^2\rangle=3a^2$. A Gaussian with the same second moment therefore has $\sigma=a$, which is 5.50 Å here.

| Model hole | $\sigma$ (Å) | $f$ | $\alpha_{\rm eff}$ | $\alpha/(8\omega^2\sigma^2)$ | $\alpha J_{\rm sr}/2$ (meV) |
|---|---|---|---|---|---|
| Compact | 1 | 0.629 | 0.157 | 0.781 | 638 |
| Effective-mass | 5.50 | 0.0895 | 0.0224 | 0.0258 | 16.5 |
| Wide | 20 | 0.00772 | 0.00193 | 0.00195 | 0.392 |

The last column is the magnitude of the Fock self-exchange energy for $h=1$; its sign is negative. These values belong to the models and are not calculated acceptor levels of GaN.

### Comparing a compact hole with a spread hole

One full-range mixing cannot reproduce the short-range self-exchange energies of both the compact and the effective-mass hole, because their values of $\alpha_{\rm eff}$ differ. It can reproduce their energy difference. Label the two holes 1 and 2. The required mixing is

$$\alpha_\Delta=\alpha\,\frac{f_1J_1-f_2J_2}{J_1-J_2}
=\alpha\left[f_1+\frac{(f_1-f_2)J_2}{J_1-J_2}\right].$$

For $\sigma_1<\sigma_2$, both $f_1>f_2$ and $J_1>J_2$ hold, so $\alpha_\Delta$ exceeds both effective fractions. In this example it is 0.187. The difference in Fock self-exchange energy between the two holes therefore calls for a different equivalent mixing than the self-exchange energy of either hole.

### Checking the effect of the density shape

The effective-mass hole can be evaluated without replacing its density by a Gaussian. Its transform is $\tilde n(k)=(1+k^2a^2/4)^{-2}$. Derivation 1 gives $J=5e^2/(8a)$ and, with $p=ka$,

$$f_{\rm H}=1-\frac{16}{5\pi}\int_0^\infty\frac{e^{-p^2/(4\omega^2a^2)}}{(1+p^2/4)^4}\,dp .$$

The value is 0.124, compared with 0.0895 for the Gaussian of equal second moment. The hydrogen-like shape retains more self-exchange in this example.

The extended limit shows the same dependence on shape. For the hydrogen-like density, $\int n^2d^3r=1/(8\pi a^3)$, so the contact limit gives

$$f_{\rm H}\to\frac{1}{5\omega^2a^2}.$$

Both shapes give a fraction that falls as the inverse square of the width. The coefficient is $1/8$ for the Gaussian and $1/5$ for the hydrogen-like density, with each width fixed by the same second moment. An estimate of $\alpha_{\rm eff}$ for an extended hole therefore needs both a width and a density shape.